# Oxygen-Pressure Exponents for Hydrogen Donors in Oxide Semiconductors: a program that tests the result

```python
"""
Result under test: at fixed water pressure, the electron density n of an oxide
varies with oxygen pressure p as p^(-1/8) when interstitial protons are the
donors and as p^(-3/8) when the donors are hydrogen on oxygen sites.
Both laws are for dilute donors of one kind whose charge is balanced by
non-degenerate electrons, not by acceptors.

Method: the grand potential of donors plus electrons is minimised numerically
over the donor densities. No mass-action law enters that minimisation.
Its logarithmic slopes are then compared with the derived laws.

Symbols: Hi = interstitial proton (+1), HO = hydrogen on an oxygen site (+1),
VO = oxygen vacancy (+2), eta = (Fermi level - conduction edge)/kT,
gamma = d eta / d ln n, f = fraction of hydrogen donors on oxygen sites.
Densities are in cm^-3, pressures in Torr, energies in eV.
Formation free energies refer to standard O2 and H2O gas at 1 bar and to an
electron at the conduction edge.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.optimize import brentq, minimize
from scipy.special import expit, gamma as gamma_function

# Rough regime of an amorphous In-Ga-Zn-O film in a humid anneal
TEMPERATURE = 673.0
MASS_RATIO = 0.30
SITE_DENSITY = 5.0e22
WATER = 10.0
PERMITTIVITY = 10.0
GAP = 3.0
VALENCE_DENSITY = 1.0e21
WATER_FORMATION = 2.2      # rough free energy released per H2O formed
TAIL_DENSITY = 1.0e20      # cm^-3 eV^-1 at the conduction edge
TAIL_WIDTH = 0.020
BACKGROUND = 1.0e16
FILM_NM = 50.0
ANNEAL_S = 3600.0
# Chosen model free energies, not material data
FORMATION = {"Hi": 1.15, "HO": 1.35, "VO": 2.10}
CHARGE = {"Hi": 1, "HO": 1, "VO": 2}

KT = const.k * TEMPERATURE / const.e
STANDARD = const.bar / const.torr


def band_density(temperature):
    thermal = const.h / np.sqrt(
        2 * np.pi * MASS_RATIO * const.m_e * const.k * temperature)
    return 2 / thermal**3 * 1e-6, thermal * 1e9


NC, THERMAL_NM = band_density(TEMPERATURE)
BJERRUM = const.e**2 / (4 * np.pi * const.epsilon_0 * PERMITTIVITY
                        * const.k * TEMPERATURE) * 100     # cm

NODES = np.linspace(0.0, 10.0, 501)
WEIGHTS = np.full(NODES.size, NODES[1] - NODES[0])
WEIGHTS[0] *= 0.5


def fermi_integral(order, eta):
    """Normalised Fermi-Dirac integral, with energy/kT = node squared."""
    integrand = NODES**(2 * order + 1) * expit(eta - NODES**2)
    return 2 * np.dot(WEIGHTS, integrand) / gamma_function(order + 1)


def find_eta(n):
    return brentq(lambda e: fermi_integral(0.5, e) - n / NC, -45, 40,
                  xtol=1e-10)


def degeneracy_factor(n):
    eta = find_eta(n)
    return fermi_integral(0.5, eta) / fermi_integral(-0.5, eta)


def gas_potentials(oxygen, water=WATER, hydrogen=None):
    """Chemical potentials of O and H atoms divided by kT."""
    mu_o = 0.5 * np.log(oxygen / STANDARD)
    if hydrogen is None:
        mu_h = 0.5 * (np.log(water / STANDARD) - mu_o)
    else:
        mu_h = 0.5 * (np.log(hydrogen / STANDARD) + WATER_FORMATION / KT)
    return mu_o, mu_h


def equilibrium(oxygen, species, water=WATER, hydrogen=None,
                formation=FORMATION, fermi=False, coulomb=False, fixed=0.0):
    """Minimise the grand potential; return n and the donor densities."""
    mu_o, mu_h = gas_potentials(oxygen, water, hydrogen)
    exchange = {"Hi": -mu_h, "HO": mu_o - mu_h, "VO": mu_o}
    cost = np.array([formation[s] / KT + exchange[s] for s in species])
    charge = np.array([CHARGE[s] for s in species])

    def grand_potential(log_density):
        if np.max(log_density) > np.log(1e21):
            return 1e12
        c = np.exp(log_density)
        n = fixed + np.dot(charge, c)
        if n > 1e21 or n < 1e3:
            return 1e12
        value = np.sum(c * cost + c * np.log(c / SITE_DENSITY)
                       + (SITE_DENSITY - c) * np.log1p(-c / SITE_DENSITY))
        if fermi:
            eta = find_eta(n)
            value += n * eta - NC * fermi_integral(1.5, eta)
        else:
            value += n * (np.log(n / NC) - 1)
        if coulomb:
            ions = n + fixed + np.dot(charge**2, c)
            kappa = np.sqrt(4 * np.pi * BJERRUM * ions)
            value -= kappa**3 / (12 * np.pi)
        return value / 1e17

    point = np.full(len(species), np.log(1e17))
    for _ in range(2):
        fit = minimize(grand_potential, point, method="Nelder-Mead",
                       options=dict(xatol=1e-7, fatol=1e-6, maxiter=1500))
        point = fit.x
    densities = np.exp(point)
    return fixed + np.dot(charge, densities), dict(zip(species, densities))


def oxygen_slope(oxygen, species, **options):
    step = 0.1
    high = equilibrium(oxygen * np.exp(step), species, **options)[0]
    low = equilibrium(oxygen * np.exp(-step), species, **options)[0]
    return np.log(high / low) / (2 * step)


def water_slope(species):
    step = 0.1
    high = equilibrium(1.0, species, water=WATER * np.exp(step))[0]
    low = equilibrium(1.0, species, water=WATER * np.exp(-step))[0]
    return np.log(high / low) / (2 * step)


def slope_law(n, donors, factor=1.0):
    hi, ho, vo = (donors.get(s, 0.0) for s in ("Hi", "HO", "VO"))
    return -(hi / 4 + 3 * ho / 4 + vo) / (n + factor * (hi + ho + 4 * vo))


# Quadrature check against the polylogarithm
for test_eta in (-3.0, 2.0):
    reference = float(mp.re(-mp.polylog(1.5, -mp.exp(test_eta))))
    assert abs(fermi_integral(0.5, test_eta) / reference - 1) < 1e-9

print(f"Temperature: {TEMPERATURE:.0f} K; kT: {KT:.5f} eV")
print(f"Mass ratio: {MASS_RATIO:.2f}; Nc: {NC:.3e} cm^-3")
print(f"Site density: {SITE_DENSITY:.1e} cm^-3")
print(f"Water pressure: {WATER:.1f} Torr; 1 bar = {STANDARD:.2f} Torr")
for name, energy in FORMATION.items():
    print(f"Formation free energy {name}: {energy:.2f} eV")

# Pure donors: the central claim, and what changes with other constraints
expected = {"Hi": -1 / 8, "HO": -3 / 8, "VO": -1 / 6}
for name, exponent in expected.items():
    measured = oxygen_slope(1.0, [name])
    assert abs(measured - exponent) < 1e-4
    print(f"Pure {name}: O2 exponent {measured:.5f}")
for name in ("Hi", "HO"):
    measured = water_slope([name])
    assert abs(measured - 0.25) < 1e-4
    n_low = equilibrium(1.0, [name])[0]
    n_high = equilibrium(10.0, [name])[0]
    print(f"Pure {name}: water exponent {measured:.5f}")
    print(f"  n at 1, 10 Torr O2: {n_low:.3e}, {n_high:.3e} cm^-3;"
          f" ratio {n_high / n_low:.4f}")
hydrogen_pressure = (WATER * np.exp(-WATER_FORMATION / KT)
                     * np.sqrt(STANDARD / 1.0))
for name, exponent in (("Hi", 0.0), ("HO", -0.25)):
    measured = oxygen_slope(1.0, [name], hydrogen=hydrogen_pressure)
    assert abs(measured - exponent) < 1e-4
    print(f"Fixed H2, pure {name}: O2 exponent {abs(measured):.5f} (size)")

# Both hydrogen donors together
HYDROGEN = ["Hi", "HO"]
prefactor = SITE_DENSITY * NC * np.sqrt(WATER / STANDARD)
A = prefactor * np.exp(-FORMATION["Hi"] / KT)
B = prefactor * np.exp(-FORMATION["HO"] / KT)
crossover = STANDARD * (B / A)**2
_, at_crossing = equilibrium(crossover, HYDROGEN)
assert abs(at_crossing["HO"] / at_crossing["Hi"] - 1) < 1e-4
print(f"A: {A:.3e} cm^-6; B: {B:.3e} cm^-6 (p in bar)")
print(f"Crossover O2 pressure: {crossover:.3f} Torr")
print("Both donors: O2/Torr, n/cm^-3, f, slope")
for pressure in (1e-3, 0.03, 1.0, 30.0, 760.0):
    n, donors = equilibrium(pressure, HYDROGEN)
    reduced = pressure / STANDARD
    closed = np.sqrt(A * reduced**-0.25 + B * reduced**-0.75)
    fraction = donors["HO"] / (donors["HO"] + donors["Hi"])
    measured = oxygen_slope(pressure, HYDROGEN)
    assert abs(n / closed - 1) < 2e-5
    assert abs(measured + (1 + 2 * fraction) / 8) < 2e-4
    print(f"  {pressure:8.3f} {n:.3e} {fraction:.4f} {measured:.4f}")

# Strong degeneracy, and a mixed state in which every term matters
dense = {"Hi": 0.20, "HO": 0.40, "VO": 9.0}
for name, s in (("Hi", 0.25), ("HO", 0.75)):
    n, _ = equilibrium(1.0, [name], formation=dense, fermi=True)
    factor = degeneracy_factor(n)
    measured = oxygen_slope(1.0, [name], formation=dense, fermi=True)
    # Finite site filling and the finite pressure step set this tolerance
    assert abs(measured + s / (1 + factor)) < 1e-3
    print(f"Degenerate {name}: n {n:.2e} cm^-3, gamma {factor:.3f},"
          f" slope {measured:.4f}")
mixed = dict(formation={"Hi": 0.45, "HO": 0.65, "VO": 0.75},
             fermi=True, fixed=5e18)
n, donors = equilibrium(1.0, list(CHARGE), **mixed)
measured = oxygen_slope(1.0, list(CHARGE), **mixed)
predicted = slope_law(n, donors, degeneracy_factor(n))
assert min(donors.values()) > 0.01 * n
assert abs(measured - predicted) < 5e-4
print(f"Mixed test: slope {measured:.4f}, law {predicted:.4f}")


def tail_electrons(eta):
    depth = np.linspace(0.0, 1.0, 4001)
    occupied = (TAIL_DENSITY * np.exp(-depth / TAIL_WIDTH)
                * expit(eta + depth / KT))
    return np.trapezoid(occupied, depth) if hasattr(np, "trapezoid") \
        else np.trapz(occupied, depth)


def free_with_tail(pressure):
    reduced = pressure / STANDARD
    amplitude = (A * reduced**-0.25 + B * reduced**-0.75) / NC

    def imbalance(eta):
        return (np.log(NC * fermi_integral(0.5, eta) + tail_electrons(eta))
                - np.log(amplitude) + eta)
    eta = brentq(imbalance, -30, 10, xtol=1e-12)
    return NC * fermi_integral(0.5, eta), tail_electrons(eta)


# Size of the neglected effects for the numbers of the example
for pressure in (1e-3, 1.0):
    n, donors = equilibrium(pressure, HYDROGEN)
    ideal = oxygen_slope(pressure, HYDROGEN)
    print(f"Neglected effects at {pressure:.3f} Torr O2, ideal {ideal:.4f}:")

    n_f, donors_f = equilibrium(pressure, HYDROGEN, fermi=True)
    factor = degeneracy_factor(n_f)
    slope_f = oxygen_slope(pressure, HYDROGEN, fermi=True)
    assert abs(slope_f - slope_law(n_f, donors_f, factor)) < 3e-4
    print(f"  degeneracy: gamma {factor:.4f}, slope {slope_f:.4f}")

    n_c, donors_c = equilibrium(pressure, HYDROGEN, coulomb=True)
    kappa = np.sqrt(8 * np.pi * BJERRUM * n_c)
    u = BJERRUM * kappa / 2
    f_c = donors_c["HO"] / n_c
    slope_c = oxygen_slope(pressure, HYDROGEN, coulomb=True)
    assert abs(slope_c + (1 + 2 * f_c) / 4 / (2 - u)) < 5e-4
    print(f"  Coulomb: u {u:.4f}, n {n_c:.3e} cm^-3, slope {slope_c:.4f}")
    print(f"  screening length {1e7 / kappa:.1f} nm")

    n_v, donors_v = equilibrium(pressure, list(CHARGE))
    slope_v = oxygen_slope(pressure, list(CHARGE))
    assert abs(slope_v - slope_law(n_v, donors_v)) < 5e-4
    print(f"  vacancies: charge share {2 * donors_v['VO'] / n_v:.2e},"
          f" slope {slope_v:.4f}")

    n_b, donors_b = equilibrium(pressure, HYDROGEN, fixed=BACKGROUND)
    slope_b = oxygen_slope(pressure, HYDROGEN, fixed=BACKGROUND)
    assert abs(slope_b - slope_law(n_b, donors_b)) < 3e-4
    print(f"  background {BACKGROUND:.0e} cm^-3: slope {slope_b:.4f}")

    free, trapped = free_with_tail(pressure)
    slope_t = np.log(free_with_tail(pressure * np.exp(0.1))[0]
                     / free_with_tail(pressure * np.exp(-0.1))[0]) / 0.2
    assert abs(slope_t - ideal) < 3e-3
    print(f"  tail: trapped/free {trapped / free:.3f}, slope {slope_t:.4f}")

n_reference = equilibrium(1.0, HYDROGEN)[0]
hole_ratio = NC * VALENCE_DENSITY * np.exp(-GAP / KT) / n_reference**2
dissociation = np.exp(-WATER_FORMATION / KT) * np.sqrt(STANDARD / 1e-3)
needed_diffusivity = (FILM_NM * 1e-7)**2 / ANNEAL_S
nc_room = band_density(300.0)[0]
assert hole_ratio < 1e-6 and dissociation < 1e-6
print(f"Bjerrum, thermal lengths: {BJERRUM * 1e7:.2f}, {THERMAL_NM:.2f} nm")
print(f"Rough tail: {TAIL_DENSITY:.0e} cm^-3/eV, width {TAIL_WIDTH:.3f} eV")
print(f"Hole/electron at 1 Torr: {hole_ratio:.1e} (gap {GAP:.1f} eV)")
print(f"H2/H2O at 0.001 Torr O2: {dissociation:.1e}")
print(f"D for {FILM_NM:.0f} nm in {ANNEAL_S:.0f} s:"
      f" {needed_diffusivity:.1e} cm^2/s")
print(f"Frozen donors, 300 K: n/Nc {n_reference / nc_room:.2e}")
print("done: every assertion held")
```

Running it gives:

```
Temperature: 673 K; kT: 0.05799 eV
Mass ratio: 0.30; Nc: 1.385e+19 cm^-3
Site density: 5.0e+22 cm^-3
Water pressure: 10.0 Torr; 1 bar = 750.06 Torr
Formation free energy Hi: 1.15 eV
Formation free energy HO: 1.35 eV
Formation free energy VO: 2.10 eV
Pure Hi: O2 exponent -0.12500
Pure HO: O2 exponent -0.37500
Pure VO: O2 exponent -0.16667
Pure Hi: water exponent 0.25000
  n at 1, 10 Torr O2: 3.199e+16, 2.399e+16 cm^-3; ratio 0.7499
Pure HO: water exponent 0.25000
  n at 1, 10 Torr O2: 2.985e+16, 1.259e+16 cm^-3; ratio 0.4217
Fixed H2, pure Hi: O2 exponent 0.00000 (size)
Fixed H2, pure HO: O2 exponent 0.25000 (size)
A: 1.955e+32 cm^-6; B: 6.216e+30 cm^-6 (p in bar)
Crossover O2 pressure: 0.758 Torr
Both donors: O2/Torr, n/cm^-3, f, slope
     0.001 4.052e+17 0.9650 -0.3662
     0.030 1.217e+17 0.8341 -0.3335
     1.000 4.375e+16 0.4654 -0.2414
    30.000 2.251e+16 0.1372 -0.1593
   760.000 1.418e+16 0.0306 -0.1327
Degenerate Hi: n 5.75e+19 cm^-3, gamma 2.324, slope -0.0752
Degenerate HO: n 5.51e+19 cm^-3, gamma 2.274, slope -0.2290
Mixed test: slope -0.1617, law -0.1618
Neglected effects at 0.001 Torr O2, ideal -0.3662:
  degeneracy: gamma 1.0103, slope -0.3644
  Coulomb: u 0.2204, n 5.051e+17 cm^-3, slope -0.4116
  screening length 5.6 nm
  vacancies: charge share 4.70e-05, slope -0.3662
  background 1e+16 cm^-3: slope -0.3617
  tail: trapped/free 0.211, slope -0.3658
Neglected effects at 1.000 Torr O2, ideal -0.2414:
  degeneracy: gamma 1.0011, slope -0.2412
  Coulomb: u 0.0671, n 4.679e+16 cm^-3, slope -0.2497
  screening length 18.5 nm
  vacancies: charge share 1.18e-03, slope -0.2412
  background 1e+16 cm^-3: slope -0.2140
  tail: trapped/free 0.219, slope -0.2413
Bjerrum, thermal lengths: 2.48, 5.25 nm
Rough tail: 1e+20 cm^-3/eV, width 0.020 eV
Hole/electron at 1 Torr: 2.5e-16 (gap 3.0 eV)
H2/H2O at 0.001 Torr O2: 2.9e-14
D for 50 nm in 3600 s: 6.9e-15 cm^2/s
Frozen donors, 300 K: n/Nc 1.06e-02
done: every assertion held
```
